# The 18-electron rule and two exceptions from orbital matching: a program that tests the result

```python
"""Electron counting from symmetry matching of nine metal orbitals with ligands.

Result under test: closed-shell count = 18 + 2*(N - r) - 2*h
  N  : number of filled ligand donor orbitals, all at energy E_LIG
  r  : rank of the 9 x N metal-ligand coupling matrix V
  h  : unmatched metal combinations whose energy lies above the frontier MU
It holds when the coupling lifts all r antibonding levels above MU.
Model: orthonormal basis, no ligand-ligand coupling, no pi* acceptors.
Energies in eV; lengths of the Gaussian test orbitals in bohr.
Metal order: s, px, py, pz, dz2, dx2-y2, dxy, dxz, dyz.
"""
import numpy as np
from scipy.linalg import null_space

E_LIG, E_D, E_S, E_P, MU = -13.0, -10.0, -7.0, -5.0, -8.5
SHELL = np.array([0, 1, 1, 1, 2, 2, 2, 2, 2])
BETA_SIGMA = np.array([2.5, 4.5, 2.5])   # coupling to s, p, d
BETA_PI = np.array([0.0, 1.5, 3.0])
METAL_LEVELS = np.array([E_S, E_P, E_D])[SHELL]


def metal(points):
    """Nine angular polynomials; p and d equal 1 on their own axis."""
    x, y, z = np.asarray(points, float).T
    q = np.sqrt(3.0)
    return np.array([x * 0 + 1, x, y, z, z*z - (x*x + y*y) / 2,
                     q * (x*x - y*y) / 2, q*x*y, q*x*z, q*y*z])


def pi_factor(n, t):
    """Derivative of the metal functions at n along t, unit norm per shell."""
    return (metal(n + t) - metal(n - t)) / 2 / np.array([1, 1, np.sqrt(3)])[SHELL]


def coupling(ligands):
    cols = []
    for n, t in ligands:
        if t is None:
            cols.append(BETA_SIGMA[SHELL] * metal(n))
        else:
            cols.append(BETA_PI[SHELL] * pi_factor(n, t))
    return np.array(cols).T


# ---------- ligand sets: (direction, None) = sigma, (direction, t) = pi ----------
axes = np.eye(3)
octahedron = [(s * a, None) for a in axes for s in (1, -1)]
square = octahedron[:4]
tetrahedron = [(np.array(v) / np.sqrt(3), None) for v in
               ((1, 1, 1), (1, -1, -1), (-1, 1, -1), (-1, -1, 1))]


def alkyne_frames():
    c, s = -1 / 3, np.sqrt(8) / 3
    frames = []
    for phi in 2 * np.pi * np.arange(3) / 3:
        n = np.array([s * np.cos(phi), s * np.sin(phi), c])
        polar = np.array([c * np.cos(phi), c * np.sin(phi), -s])
        azimuth = np.array([-np.sin(phi), np.cos(phi), 0.0])
        frames.append((n, polar, azimuth))
    return frames


def tungsten(upright):
    """CO on z; C-C axes in the mirror planes (upright) or turned by 90 degrees."""
    fr = alkyne_frames()
    return ([(axes[2], None)] + [(n, None) for n, _, _ in fr]
            + [(n, az if upright else po) for n, po, az in fr])


# ---------- group theory from explicit symmetry matrices ----------
def closure(generators):
    elements = [np.eye(3)]
    for e in elements:               # the list grows until the group is closed
        for g in generators:
            new = g @ e
            if not any(np.allclose(new, old) for old in elements):
                elements.append(new)
    return elements


C4 = np.array([[0., -1, 0], [1, 0, 0], [0, 0, 1]])
C3_DIAG = np.array([[0., 0, 1], [1, 0, 0], [0, 1, 0]])
INV = -np.eye(3)
C2X = np.diag([1., -1, -1])
MIRROR = np.diag([1., -1, 1])
co, si = -0.5, np.sqrt(3) / 2
C3Z = np.array([[co, -si, 0], [si, co, 0], [0, 0, 1]])
OH = (closure([C4, C3_DIAG, INV]),
      {"a1g": [0], "t1u": [1, 2, 3], "eg": [4, 5], "t2g": [6, 7, 8]})
D4H = (closure([C4, C2X, INV]),
       {"a1g": [0], "eu": [1, 2], "a2u": [3], "b1g": [5], "b2g": [6], "eg": [7, 8]})
TD = (closure([-C4, C3_DIAG]), {"a1": [0], "t2": [1, 2, 3], "e": [4, 5]})
C3V = (closure([C3Z, MIRROR]), {"a1": [0], "e": [1, 2], "a2": None})
assert [len(g[0]) for g in (OH, D4H, TD, C3V)] == [48, 16, 24, 6]
sample = np.random.default_rng(1).normal(size=(40, 3))


def decompose(group, ligands):
    """Multiplicities (metal, ligand) of each irrep and the predicted rank."""
    elements, blocks = group
    diag = np.array([np.diag(np.linalg.lstsq(metal(sample).T, metal(sample @ g).T,
                                             rcond=None)[0]) for g in elements])
    chi_lig = np.array([sum((1.0 if t is None else t @ g @ t) for n, t in ligands
                            if np.allclose(g @ n, n)) for g in elements])
    chi_met = diag.sum(axis=1)
    table, rank, total = {}, 0, 0
    for name, idx in blocks.items():
        chi = (np.array([np.linalg.det(g) for g in elements]) if idx is None
               else diag[:, idx].sum(axis=1))
        assert abs(np.mean(chi**2) - 1) < 1e-9          # irreducible
        m = [np.mean(chi * c) for c in (chi_met, chi_lig)]
        assert np.allclose(m, np.round(m), atol=1e-9)
        m = [int(round(v)) for v in m]
        dim = 1 if idx is None else len(idx)
        table[name] = m
        rank += dim * min(m)
        total += dim * m[1]
    assert total == len(ligands)
    return table, rank


# ---------- level model ----------
def analyse(ligands, rank, scale=1.0, levels=METAL_LEVELS):
    V = scale * coupling(ligands)
    N = V.shape[1]
    assert np.linalg.matrix_rank(V, tol=1e-9) == rank

    def hamiltonian(v):
        return np.block([[np.diag(levels), v], [v.T, E_LIG * np.eye(N)]])
    E, C = np.linalg.eigh(hamiltonian(V))
    assert np.sum(E < E_LIG - 1e-6) == rank
    assert np.sum(abs(E - E_LIG) < 1e-8) == N - rank
    assert np.sum(E > E_LIG + 1e-6) == 9
    F = np.diag(levels) + V @ V.T / (MU - E_LIG)
    low = int(np.sum(np.linalg.eigvalsh(F) < MU))
    occupied = int(np.sum(E < MU))
    assert occupied == N + low
    Z = null_space(V.T, rcond=1e-9)
    projected = np.linalg.eigvalsh(Z.T @ np.diag(levels) @ Z)
    h = int(np.sum(projected > MU))
    assert low >= 9 - rank - h                         # interlacing bound
    strong = np.linalg.eigvalsh(hamiltonian(1000 * V))
    assert np.allclose(strong[N:N + 9 - rank], projected, atol=1e-3)
    return dict(E=E, C=C, N=N, r=rank, h=h, count=2 * occupied,
                rule=18 + 2 * (N - rank) - 2 * h, gap=E[occupied] - E[occupied - 1])


cases = {"octahedron": (OH, octahedron), "tetrahedron": (TD, tetrahedron),
         "square plane": (D4H, square), "W upright": (C3V, tungsten(True)),
         "W turned": (C3V, tungsten(False))}
print(f"levels (eV): ligand {E_LIG}, d {E_D}, s {E_S}, p {E_P}, frontier {MU}")
print("sigma coupling to s, p, d (eV):", *BETA_SIGMA)
print("pi coupling to p, d (eV):", *BETA_PI[1:])
print("irreps as name:metal/ligand multiplicity")
results = {}
for name, (group, ligs) in cases.items():
    table, rank = decompose(group, ligs)
    print(f" {name}:", " ".join(f"{k}:{a}/{b}" for k, (a, b) in table.items()))
    results[name] = analyse(ligs, rank)
    assert results[name]["count"] == results[name]["rule"]
assert [results[k]["count"] for k in cases] == [18, 18, 16, 20, 18]

# Controls: weak coupling breaks the rule; a low p level removes the exception.
weak = analyse(octahedron, 6, scale=0.5)
assert weak["count"] == 22 and weak["rule"] == 18
low_p = np.where(SHELL == 1, -9.0, METAL_LEVELS)
planar_low_p = analyse(square, 4, levels=low_p)
assert planar_low_p["count"] == planar_low_p["rule"] == 18
results["octahedron, half coupling"] = weak
results["square plane, p at -9 eV"] = planar_low_p
print("case: N, r, h, rule, electrons below frontier, gap (eV)")
for name, a in results.items():
    print(f" {name}: {a['N']}, {a['r']}, {a['h']}, {a['rule']}, "
          f"{a['count']}, {a['gap']:.2f}")

# Closed two-level formula against the diagonalized octahedron.
formula = [E_D] * 3
for e, c, b, deg in ((E_S, 6, 2.5, 1), (E_D, 3, 2.5, 2), (E_P, 2, 4.5, 3)):
    root = np.sqrt(((e - E_LIG) / 2)**2 + c * b**2)
    formula += [(e + E_LIG) / 2 + root] * deg + [(e + E_LIG) / 2 - root] * deg
assert np.allclose(np.sort(formula), results["octahedron"]["E"], atol=1e-9)

for name in ("octahedron", "square plane", "W upright"):
    E, C = results[name]["E"], results[name]["C"]
    print(f"{name}: energy (eV) x degeneracy; s, p, d weight per orbital")
    start = 0
    while start < len(E):
        stop = start + int(np.sum(abs(E[start:] - E[start]) < 1e-6))
        w = [np.sum(C[:9][SHELL == l, start:stop]**2) / (stop - start)
             for l in range(3)]
        print(f" {E[start]:7.2f} x{stop-start}; " + ", ".join(f"{v:.2f}" for v in w))
        start = stop

# Of the ten filled orbitals of the upright complex, nine contain the metal.
up, turned = results["W upright"], results["W turned"]
metal_weight = np.sum(up["C"][:9, :10]**2, axis=0)
metal_electrons = 2 * int(np.sum(metal_weight > 1e-8))
assert metal_electrons == 18
print("W upright, electrons in orbitals with metal part:", metal_electrons)
print(f"W, 20-electron orbital sum (eV): upright {2*up['E'][:10].sum():.2f}, "
      f"turned {2*turned['E'][:10].sum():.2f}")
print(f"W turned, levels 9, 10, 11 (eV): "
      + ", ".join(f"{v:.2f}" for v in turned["E"][8:11]))

# ---------- explicit Gaussian orbitals, integrated by exact quadrature ----------
node, weight = np.polynomial.hermite.hermgauss(6)
GRID = np.array(np.meshgrid(node, node, node)).reshape(3, -1).T
WEIGHT = np.einsum("i,j,k->ijk", weight, weight, weight).ravel()


def raw_overlap(A, B):
    total = 0.0
    for f, ca, a in A:
        for g, cb, b in B:
            r = (a * ca + b * cb) / (a + b) + GRID / np.sqrt(a + b)
            total += (np.exp(-a * b / (a + b) * np.sum((ca - cb)**2))
                      * (a + b)**-1.5 * np.sum(WEIGHT * f(r - ca) * g(r - cb)))
    return total


def overlap(A, B):
    return raw_overlap(A, B) / np.sqrt(raw_overlap(A, A) * raw_overlap(B, B))


R, HALF_CC, B_LIG = 4.0, 1.2, 0.3
METAL_EXP = np.array([0.1, 0.1, 0.3])[SHELL]
metal_orbitals = [[(lambda d, m=m: metal(d)[m], np.zeros(3), METAL_EXP[m])]
                  for m in range(9)]


def s_orbital(center):
    return [(lambda d: np.ones(len(d)), center, B_LIG)]


def p_orbital(centers, direction):
    return [(lambda d: d @ direction, c, B_LIG) for c in centers]


# Angular factors for a general direction n and a general perpendicular t.
n, t = np.array([1., 2, 2]) / 3, np.array([2., 1, -2]) / 3
for orbital, factor, shells in ((s_orbital(R * n), metal(n), (0, 1, 2)),
                                (p_orbital([R * n], t), pi_factor(n, t), (1, 2))):
    S = np.array([overlap(m, orbital) for m in metal_orbitals])
    for l in shells:
        part, unit = S[SHELL == l], factor[SHELL == l]
        assert abs(unit @ unit - 1) < 1e-12
        assert np.allclose(part, (part @ unit) * unit, atol=1e-10)
        assert abs(part @ unit) > 1e-3
    if 0 not in shells:
        assert abs(S[0]) < 1e-12

# Two-centre alkyne orbitals: rank and the orphan a2 combination.
f_orbital = [(lambda d: d[:, 1] * (3 * d[:, 0]**2 - d[:, 1]**2), np.zeros(3), 0.3)]
for upright, expected in ((True, 6), (False, 7)):
    radial, perpendicular = [], []
    for n, polar, azimuth in alkyne_frames():
        cc, across = (polar, azimuth) if upright else (azimuth, polar)
        carbons = [R * n + HALF_CC * cc, R * n - HALF_CC * cc]
        radial.append(p_orbital(carbons, n))
        perpendicular.append(p_orbital(carbons, across))
    donors = [s_orbital(R * axes[2])] + radial + perpendicular
    S = np.array([[overlap(m, d) for d in donors] for m in metal_orbitals])
    assert np.linalg.matrix_rank(S, tol=1e-8) == expected
    in_phase = np.linalg.norm(S[:, 4:] @ np.ones(3)) / np.sqrt(3)
    e_type = np.linalg.norm(S[:, 4:] @ np.array([1, -1, 0])) / np.sqrt(2)
    print(f"Gaussian alkynes, {'upright' if upright else 'turned'}: rank {expected}, "
          f"in-phase {abs(in_phase):.3f}, e {e_type:.3f}")
    if upright:
        a2_orbital = [prim for orb in perpendicular for prim in orb]
        with_f = abs(overlap(f_orbital, a2_orbital))
        assert in_phase < 1e-10 and e_type > 1e-2 and with_f > 1e-3
        print(f"upright a2 combination, overlap with metal f: {with_f:.3f}")
    else:
        assert in_phase > 1e-2

print("every check passed")
```

Printed output:

```
levels (eV): ligand -13.0, d -10.0, s -7.0, p -5.0, frontier -8.5
sigma coupling to s, p, d (eV): 2.5 4.5 2.5
pi coupling to p, d (eV): 1.5 3.0
irreps as name:metal/ligand multiplicity
 octahedron: a1g:1/1 t1u:1/1 eg:1/1 t2g:1/0
 tetrahedron: a1:1/1 t2:2/1 e:1/0
 square plane: a1g:2/1 eu:1/1 a2u:1/0 b1g:1/1 b2g:1/0 eg:1/0
 W upright: a1:3/2 e:3/2 a2:0/1
 W turned: a1:3/3 e:3/2 a2:0/0
case: N, r, h, rule, electrons below frontier, gap (eV)
 octahedron: 6, 6, 0, 18, 18, 3.08
 tetrahedron: 4, 4, 0, 18, 18, 5.02
 square plane: 4, 4, 1, 16, 16, 2.61
 W upright: 7, 6, 0, 20, 20, 2.07
 W turned: 7, 7, 0, 18, 18, 1.29
 octahedron, half coupling: 6, 6, 0, 18, 22, 3.15
 square plane, p at -9 eV: 4, 4, 0, 18, 18, 2.08
octahedron: energy (eV) x degeneracy; s, p, d weight per orbital
  -16.82 x1; 0.28, 0.00, 0.00
  -16.52 x3; 0.00, 0.23, 0.00
  -16.08 x2; 0.00, 0.00, 0.34
  -10.00 x3; 0.00, 0.00, 1.00
   -6.92 x2; 0.00, 0.00, 0.66
   -3.18 x1; 0.72, 0.00, 0.00
   -1.48 x3; 0.00, 0.77, 0.00
square plane: energy (eV) x degeneracy; s, p, d weight per orbital
  -16.57 x1; 0.19, 0.00, 0.10
  -16.52 x2; 0.00, 0.23, 0.00
  -16.08 x1; 0.00, 0.00, 0.34
  -10.00 x3; 0.00, 0.00, 1.00
   -9.53 x1; 0.12, 0.00, 0.85
   -6.92 x1; 0.00, 0.00, 0.66
   -5.00 x1; 0.00, 1.00, 0.00
   -3.90 x1; 0.69, 0.00, 0.04
   -1.48 x2; 0.00, 0.77, 0.00
W upright: energy (eV) x degeneracy; s, p, d weight per orbital
  -16.60 x2; 0.00, 0.13, 0.15
  -16.59 x1; 0.00, 0.14, 0.14
  -15.83 x1; 0.24, 0.00, 0.00
  -15.67 x2; 0.00, 0.04, 0.26
  -13.00 x1; 0.00, 0.00, 0.00
   -9.56 x2; 0.00, 0.06, 0.90
   -9.19 x1; 0.00, 0.10, 0.83
   -7.12 x2; 0.00, 0.01, 0.67
   -4.17 x1; 0.76, 0.00, 0.00
   -2.22 x1; 0.00, 0.75, 0.03
   -2.05 x2; 0.00, 0.76, 0.02
W upright, electrons in orbitals with metal part: 18
W, 20-electron orbital sum (eV): upright -276.56, turned -274.31
W turned, levels 9, 10, 11 (eV): -9.27, -7.98, -7.98
Gaussian alkynes, upright: rank 6, in-phase 0.000, e 0.360
upright a2 combination, overlap with metal f: 0.400
Gaussian alkynes, turned: rank 7, in-phase 0.407, e 0.215
every check passed
```
